# Why Low-Frequency Whistler Energy Stays Within 19.5 Degrees of the Field: verification in Python

```python
# Result under test: for whistlers with omega = C k^2 cos(theta),
# C = B0/(mu0 n e), the group velocity makes an angle psi with B0 where
# tan(psi) = sin(theta) cos(theta)/(1 + cos(theta)^2) <= 1/(2 sqrt(2)),
# so psi <= arcsin(1/3), about 19.47 degrees.
# theta: angle between wave vector k and static field B0 (along z);
# n: electron density; Omega: electron cyclotron frequency;
# d: electron skin depth c/omega_pe; w = omega/Omega.
# The frequency is computed from the electron-fluid equations, and
# the neglected effects from the cold-plasma dielectric tensor.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import wofz

e, m_e, mu0 = const.e, const.m_e, const.mu_0
eps0, c = const.epsilon_0, const.c
deg = np.pi / 180

# Inputs: rough values for a large-area argon helicon reactor
freq = 13.56e6             # Hz
B0 = 20e-3                 # T
density = 2e18             # m^-3
T_eV = 3.0                 # electron temperature
pressure_mTorr = 5.0
gas_temperature = 300.0    # K
bore = 0.40                # m
path = 0.30                # m, along B0
rate_neutral = 1e-13       # m^3/s, rough momentum-transfer coefficient
ion_mass = 39.95 * const.atomic_mass

omega = 2 * np.pi * freq
Omega = e * B0 / m_e
Omega_i = e * B0 / ion_mass
wpe2 = density * e**2 / (eps0 * m_e)
wpi2 = density * e**2 / (eps0 * ion_mass)
d = c / np.sqrt(wpe2)
C = B0 / (mu0 * density * e)
w = omega / Omega


def cross_matrix(a):
    return np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]], [-a[1], a[0], 0]])


def eigenfrequency(k_vec, mass=0.0, nu=0.0):
    """Complex frequency from Ohm's law, Ampere's law and Faraday's law."""
    curl = 1j * cross_matrix(k_vec)
    velocity = -curl / (mu0 * density * e)
    cross_z = -cross_matrix(np.array([0.0, 0.0, 1.0]))
    left = np.eye(3) - (mass / e) * curl @ velocity
    right = B0 * curl @ cross_z @ velocity + nu * (mass / e) * curl @ velocity
    values = 1j * np.linalg.eigvals(np.linalg.solve(left, right))
    return values[np.argmax(values.real)]


def wave_vector(k, theta):
    return k * np.array([np.sin(theta), 0.0, np.cos(theta)])


def group_velocity(k_vec, mass=0.0):
    step = 1e-4 * np.linalg.norm(k_vec)
    result = []
    for axis in np.eye(3):
        up = eigenfrequency(k_vec + step * axis, mass).real
        down = eigenfrequency(k_vec - step * axis, mass).real
        result.append((up - down) / (2 * step))
    return np.array(result)


def numerical_angle(theta):
    v = group_velocity(wave_vector(50.0, theta))
    return np.arctan2(v[0], v[2])


def formula_angle(theta):
    return np.arctan(np.sin(theta) * np.cos(theta) / (1 + np.cos(theta)**2))


# Dispersion law, group speed and direction against the fluid equations
for theta in np.linspace(0.5, 89.5, 90) * deg:
    k_vec = wave_vector(50.0, theta)
    law = C * 50.0**2 * np.cos(theta)
    assert abs(eigenfrequency(k_vec).real / law - 1) < 1e-9
    v = group_velocity(k_vec)
    speed = C * 50.0 * np.sqrt(1 + 3 * np.cos(theta)**2)
    assert abs(np.linalg.norm(v) / speed - 1) < 1e-6
    angle = np.arctan2(v[0], v[2])
    assert abs(angle - formula_angle(theta)) < 1e-6
    assert -1e-6 < angle < np.arcsin(1 / 3) + 1e-6

best = minimize_scalar(lambda q: -numerical_angle(q),
                       bounds=(0.1, 1.5), method="bounded",
                       options={"xatol": 1e-8})
theta_star, psi_max = best.x, -best.fun
assert abs(np.sin(psi_max) - 1 / 3) < 1e-6
assert abs(np.cos(theta_star) - 1 / np.sqrt(3)) < 1e-3

# Two wave normals with the same ray angle
partner = brentq(lambda q: numerical_angle(q) - numerical_angle(30 * deg),
                 56 * deg, 89 * deg)
assert abs(np.tan(30 * deg) * np.tan(partner) - 2) < 1e-4


def packet_angle(theta):
    """Direction of travel of a packet, in units with C = k = 1."""
    size, sigma, time = 256, 0.05, 25.0
    q = 2 * np.pi * np.fft.fftfreq(size)
    qx, qz = np.meshgrid(q, q, indexing="ij")
    distance2 = (qx - np.sin(theta))**2 + (qz - np.cos(theta))**2
    spectrum = np.exp(-distance2 / (4 * sigma**2))
    spectrum = spectrum * np.exp(-1j * np.hypot(qx, qz) * qz * time)
    weight = np.abs(np.fft.fftshift(np.fft.ifft2(spectrum)))**2
    x = np.arange(size) - size // 2
    x_mean = np.sum(weight * x[:, None]) / weight.sum()
    z_mean = np.sum(weight * x[None, :]) / weight.sum()
    return np.arctan2(x_mean, z_mean)


# Finite spectral width shifts the direction by about 0.1 degree
packet_star = packet_angle(theta_star)
packet_80 = packet_angle(80 * deg)
assert abs(packet_star - formula_angle(theta_star)) < 0.2 * deg
assert abs(packet_80 - formula_angle(80 * deg)) < 0.2 * deg


def tensor_elements(frequency, nu=0.0, zeta=None):
    shifted = frequency + 1j * nu if nu else frequency
    R = (1 - wpe2 / (frequency * (shifted - Omega))
         - wpi2 / (frequency * (frequency + Omega_i)))
    L = (1 - wpe2 / (frequency * (shifted + Omega))
         - wpi2 / (frequency * (frequency - Omega_i)))
    P = 1 - wpi2 / frequency**2
    if zeta is None:
        P = P - wpe2 / (frequency * shifted)
    else:
        Z = 1j * np.sqrt(np.pi) * wofz(zeta)
        P = P + 2 * wpe2 * zeta**2 / frequency**2 * (1 + zeta * Z)
    return R, L, P


def tensor_k(theta, nu=0.0, zeta=None):
    """Whistler wavenumber at fixed real frequency and direction."""
    R, L, P = tensor_elements(omega, nu, zeta)
    S, D = (R + L) / 2, (R - L) / 2
    s2, c2 = np.sin(theta)**2, np.cos(theta)**2
    a = S * s2 + P * c2
    b = R * L * s2 + P * S * (1 + c2)
    root = np.sqrt((R * L - P * S)**2 * s2**2 + 4 * P**2 * D**2 * c2)
    n2 = max((b + root) / (2 * a), (b - root) / (2 * a),
             key=lambda value: np.real(value))
    return np.sqrt(n2) * omega / c


def tensor_angle(theta):
    """Normal to the constant-frequency curve."""
    h = 1e-6
    slope = np.log(tensor_k(theta + h) / tensor_k(theta - h)) / (2 * h)
    return theta - np.arctan(slope)


R, L, P = tensor_elements(omega)
S, D = (R + L) / 2, (R - L) / 2
theta_res = np.arctan(np.sqrt(-P / S))
full = minimize_scalar(lambda q: -tensor_angle(q),
                       bounds=(0.2, 1.4), method="bounded")
full_theta, full_max = full.x, -full.fun
first_order = np.arcsin(1 / 3) - np.sqrt(2 / 3) * w
assert abs(full_max - first_order) < 0.1 * deg
reversal = brentq(tensor_angle, 80 * deg, theta_res - 1e-3)
assert abs(reversal - np.arccos(2 * w)) < 0.1 * deg
assert abs(theta_res - np.arccos(w)) < 0.1 * deg
near_res = tensor_angle(theta_res - 1e-4)
assert abs(near_res + np.pi / 2 - theta_res) < 0.03 * deg
scan = [tensor_angle(q) for q in np.linspace(0.01, theta_res - 1e-4, 2000)]
assert max(np.abs(scan)) < np.arcsin(1 / 3)
f_LH = brentq(lambda q: sum(tensor_elements(q)[:2]),
              2 * Omega_i, omega) / (2 * np.pi)

# Example at the wave normal of greatest ray angle
k_simple = np.sqrt(omega / (C * np.cos(theta_star)))
wavelength = 2 * np.pi / k_simple
v_simple = np.linalg.norm(group_velocity(wave_vector(k_simple, theta_star)))
k_full = tensor_k(theta_star)
kd2 = (k_full * d)**2
k_vec = wave_vector(k_full, theta_star)
assert abs(eigenfrequency(k_vec, m_e).real / omega - 1) < 5e-3

# Collision rates
T = T_eV * e
debye = np.sqrt(eps0 * T / (density * e**2))
coulomb_log = np.log(12 * np.pi * density * debye**3)
nu_ei = (4 * np.sqrt(2 * np.pi) * density * e**4 * coulomb_log
         / (3 * (4 * np.pi * eps0)**2 * np.sqrt(m_e) * T**1.5))
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_temperature)
nu_en = gas_density * rate_neutral
nu = nu_ei + nu_en
gamma = -eigenfrequency(k_vec, m_e, nu).imag
assert abs(gamma / (nu * kd2 / (1 + kd2)) - 1) < 1e-6
ray_cos = np.cos(theta_star - tensor_angle(theta_star))
length_time = np.linalg.norm(group_velocity(k_vec, m_e)) / gamma
length_coll = 1 / (tensor_k(theta_star, nu).imag * ray_cos)
assert abs(length_time / length_coll - 1) < 0.03

# Landau damping, parallel electric force only
v_th = np.sqrt(2 * T / m_e)
zeta_cold = omega / (k_full * np.cos(theta_star) * v_th)
k_hot = complex(k_full)
for _ in range(80):
    zeta = omega / (k_hot * np.cos(theta_star) * v_th)
    k_hot = tensor_k(theta_star, zeta=zeta)
zeta_end = omega / (k_hot * np.cos(theta_star) * v_th)
assert abs(tensor_k(theta_star, zeta=zeta_end) / k_hot - 1) < 1e-8
assert k_hot.imag > 0
length_landau = 1 / (k_hot.imag * ray_cos)

# Mirror force over electric force from the cold-wave polarization
n_index = k_full * c / omega
sn, cs = np.sin(theta_star), np.cos(theta_star)
wave_matrix = np.array([
    [S - n_index**2 * cs**2, -1j * D, n_index**2 * sn * cs],
    [1j * D, S - n_index**2, 0],
    [n_index**2 * sn * cs, 0, P - n_index**2 * sn**2]])
field = np.linalg.svd(wave_matrix)[2][-1].conj()
mirror_ratio = (T_eV * k_full**2 * sn * cs * abs(field[1])
                / (omega * B0 * abs(field[2])))
assert abs(mirror_ratio * 2 * zeta_cold**2 * (1 + kd2) - 1) < 0.01

# Angular spread set by the finite bore
spread = wavelength / bore
low_side = formula_angle(theta_star - spread)
high_side = formula_angle(theta_star + spread)

print(f"Frequency: {freq/1e6:.2f} MHz")
print(f"Magnetic field: {B0*1e3:.1f} mT")
print(f"Electron density: {density/1e6:.2e} cm^-3")
print(f"Electron temperature: {T_eV:.1f} eV")
print(f"Argon pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Bore diameter: {bore*100:.0f} cm")
print(f"Path along field: {path*100:.0f} cm")
print(f"Dispersion constant C: {C:.4e} m^2/s")
print(f"Electron cyclotron frequency: {Omega/(2*np.pi*1e6):.1f} MHz")
print(f"Frequency ratio w: {w:.5f}")
print(f"Electron skin depth d: {d*100:.3f} cm")
for q in (15, 30, 45, 70, 80, 89):
    print(f"Ray angle at theta={q} deg: {numerical_angle(q*deg)/deg:.2f} deg")
print(f"Wave normal at maximum: {theta_star/deg:.2f} deg")
print(f"Maximum ray angle: {psi_max/deg:.2f} deg")
print(f"Maximum ray angle: {psi_max:.4f} rad")
print(f"Other normal with the 30 deg ray: {partner/deg:.2f} deg")
print(f"Packet direction at maximum: {packet_star/deg:.2f} deg")
print(f"Packet direction, theta=80 deg: {packet_80/deg:.2f} deg")
print(f"Wavenumber at maximum, simple law: {k_simple/100:.4f} cm^-1")
print(f"Wavelength at maximum: {wavelength*100:.2f} cm")
print(f"Group speed at maximum: {v_simple/1e3:.0f} km/s")
print(f"Greatest sideways shift: {path*np.tan(psi_max)*100:.2f} cm")
print(f"Full cold model, maximum angle: {full_max/deg:.2f} deg")
print(f"Full cold model, its wave normal: {full_theta/deg:.2f} deg")
print(f"First-order inertia estimate: {first_order/deg:.2f} deg")
print(f"Ray crosses field at theta: {reversal/deg:.2f} deg")
print(f"Resonance angle: {theta_res/deg:.2f} deg")
print(f"Ray angle near resonance: {near_res/deg:.2f} deg")
print(f"Lower hybrid frequency: {f_LH/1e6:.2f} MHz")
print(f"k^2 d^2 at maximum, full model: {kd2:.4f}")
print(f"Coulomb logarithm: {coulomb_log:.2f}")
print(f"Neutral rate coefficient (rough): {rate_neutral*1e6:.1e} cm^3/s")
print(f"Electron-ion collision rate: {nu_ei:.2e} s^-1")
print(f"Electron-neutral collision rate: {nu_en:.2e} s^-1")
print(f"Total collision rate / omega: {nu/omega:.3f}")
print(f"Wave damping rate / omega: {gamma/omega:.4f}")
print(f"Collisional amplitude length on ray: {length_coll*100:.0f} cm")
print(f"Parallel phase speed / thermal speed: {zeta_cold:.2f}")
print(f"Landau amplitude length (estimate): {length_landau*100:.0f} cm")
print(f"Mirror force / electric force: {mirror_ratio:.3f}")
print(f"Wavelengths across bore: {bore/wavelength:.2f}")
print(f"Wave-normal spread from bore: {spread/deg:.1f} deg")
print(f"Ray angle at lower edge of spread: {low_side/deg:.1f} deg")
print(f"Ray angle at upper edge of spread: {high_side/deg:.1f} deg")
print("verified")
```

Printed output:

```
Frequency: 13.56 MHz
Magnetic field: 20.0 mT
Electron density: 2.00e+12 cm^-3
Electron temperature: 3.0 eV
Argon pressure: 5.0 mTorr
Gas temperature: 300 K
Bore diameter: 40 cm
Path along field: 30 cm
Dispersion constant C: 4.9668e+04 m^2/s
Electron cyclotron frequency: 559.8 MHz
Frequency ratio w: 0.02422
Electron skin depth d: 0.376 cm
Ray angle at theta=15 deg: 7.37 deg
Ray angle at theta=30 deg: 13.90 deg
Ray angle at theta=45 deg: 18.43 deg
Ray angle at theta=70 deg: 16.05 deg
Ray angle at theta=80 deg: 9.43 deg
Ray angle at theta=89 deg: 1.00 deg
Wave normal at maximum: 54.74 deg
Maximum ray angle: 19.47 deg
Maximum ray angle: 0.3398 rad
Other normal with the 30 deg ray: 73.90 deg
Packet direction at maximum: 19.37 deg
Packet direction, theta=80 deg: 9.36 deg
Wavenumber at maximum, simple law: 0.5451 cm^-1
Wavelength at maximum: 11.53 cm
Group speed at maximum: 3829 km/s
Greatest sideways shift: 10.61 cm
Full cold model, maximum angle: 18.35 deg
Full cold model, its wave normal: 53.05 deg
First-order inertia estimate: 18.34 deg
Ray crosses field at theta: 87.25 deg
Resonance angle: 88.63 deg
Ray angle near resonance: -1.37 deg
Lower hybrid frequency: 2.07 MHz
k^2 d^2 at maximum, full model: 0.0438
Coulomb logarithm: 10.95
Neutral rate coefficient (rough): 1.0e-07 cm^3/s
Electron-ion collision rate: 1.22e+07 s^-1
Electron-neutral collision rate: 1.61e+07 s^-1
Total collision rate / omega: 0.333
Wave damping rate / omega: 0.0139
Collisional amplitude length on ray: 307 cm
Parallel phase speed / thermal speed: 2.58
Landau amplitude length (estimate): 7952 cm
Mirror force / electric force: 0.072
Wavelengths across bore: 3.47
Wave-normal spread from bore: 16.5 deg
Ray angle at lower edge of spread: 16.7 deg
Ray angle at upper edge of spread: 15.4 deg
verified
```
